# The Gordon decomposition of the Dirac current and its diamagnetic part: a numerical check

```python
# Result under test: the Dirac current j = q c psi^+ alpha psi equals
#   (q/m) Re psi^+ beta pi psi + c curl M + dP/dt,   pi = p - (q/c) A,
#   M = (q hbar/2mc) psi^+ beta Sigma psi, P = -(q hbar/2mc) psi^+ i beta alpha psi,
# and in a stationary state the diamagnetic current is -(q^2/mc) A psi0^+ beta psi0.
# Part 1: arbitrary spinor and potentials, unequal constants, finite differences.
# Part 2: 1s level of hydrogen-like ions in a uniform magnetic field (atomic units,
#   Gaussian form, c = 1/alpha): magnetizability chi from the sum over Dirac states
#   of the alpha current, against the sum of the Gordon parts.
# G, F: large and small radial functions; kappa: Dirac angular quantum number;
# gam = sqrt(kappa^2 - (Z alpha)^2).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, null_space
from scipy.special import (eval_genlaguerre, gamma, gammaln, lpmv,
                           roots_genlaguerre)

# ---------- Part 1: the local identity ----------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
zero2, one2 = np.zeros((2, 2)), np.eye(2)
alpha_m = np.array([np.block([[zero2, s], [s, zero2]]) for s in pauli])
sigma_m = np.array([np.block([[s, zero2], [zero2, s]]) for s in pauli])
beta_m = np.diag([1.0, 1.0, -1.0, -1.0])
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1.0, -1.0
hb, mass, q, cl = 0.7, 1.3, -0.9, 2.1

rng = np.random.default_rng(3)
c0 = rng.normal(size=4) + 1j * rng.normal(size=4)
c1 = rng.normal(size=(4, 3)) + 1j * rng.normal(size=(4, 3))


def psi_a(r):
    return (c0 + c1 @ r) * np.exp(-0.3 * r @ r + 0.4j * r[0])


def vec_a(r):
    return np.array([np.sin(r[1]), r[0] * r[2], np.cos(r[0]) + r[1]])


def phi_a(r):
    return 0.5 * r[0] - 0.8 * r[1] * r[2]


def gauge(r):
    return 0.6 * r[0] * r[1] + 0.4 * r[2] ** 2


def grad_gauge(r):
    return np.array([0.6 * r[1], 0.6 * r[0], 0.8 * r[2]])


def gradient(f, r, h=2e-3):
    rows = []
    for e in np.eye(3) * h:
        rows.append((8 * (f(r + e) - f(r - e))
                     - f(r + 2 * e) + f(r - 2 * e)) / (12 * h))
    return np.array(rows)


def bilinear(s, mats):
    return np.array([np.vdot(s, a @ s).real for a in mats])


def current_parts(psi, vec, phi, r):
    s = psi(r)
    pi_s = -1j * hb * gradient(psi, r) - (q / cl) * np.outer(vec(r), s)
    h_s = (cl * sum(alpha_m[k] @ pi_s[k] for k in range(3))
           + mass * cl**2 * beta_m @ s + q * phi(r) * s)
    s_t = h_s / (1j * hb)
    direct = q * cl * bilinear(s, alpha_m)
    conv = q / mass * np.array([np.vdot(s, beta_m @ v).real for v in pi_s])
    mag = lambda x: q * hb / (2 * mass * cl) * bilinear(psi(x), beta_m @ sigma_m)
    spin = cl * np.einsum('klm,lm->k', levi, gradient(mag, r))
    pol = lambda u: -q * hb / (2 * mass * cl) * bilinear(u, 1j * beta_m @ alpha_m)
    polar = (pol(s + s_t) - pol(s - s_t)) / 2   # exact for a quadratic form
    dia = -q**2 / (mass * cl) * vec(r) * np.vdot(s, beta_m @ s).real
    return direct, conv, spin, polar, dia


point = np.array([0.3, -0.5, 0.7])
base = current_parts(psi_a, vec_a, phi_a, point)
residual = np.abs(base[0] - base[1] - base[2] - base[3]).max()
assert residual < 1e-8
moved = current_parts(
    lambda r: psi_a(r) * np.exp(1j * q * gauge(r) / (hb * cl)),
    lambda r: vec_a(r) + grad_gauge(r), phi_a, point)
gauge_change = max(np.abs(moved[i] - base[i]).max() for i in range(4))
dia_change = np.abs(moved[4] - base[4]).max()
assert gauge_change < 1e-8 and dia_change > 1e-3
# same instantaneous spinor, no vector potential
bare = current_parts(psi_a, lambda r: np.zeros(3), phi_a, point)
assert np.allclose(base[1] - bare[1], base[4], atol=1e-8)
assert np.allclose(base[3] - bare[3], -base[4], atol=1e-8)

print("Arbitrary spinor, x component, model units:")
for name, val in zip(["direct current", "convection", "spin curl",
                      "polarisation", "explicit A term"], base):
    print(f"  {name:16s} {val[0]: .6f}")
print(f"  largest mismatch of the identity {residual:.1e}")
print(f"  gauge change of the Gordon parts {gauge_change:.1e}")
print(f"  gauge change of the A term       {dia_change:.4f}")

# ---------- Part 2: angular factors for m = 1/2 ----------
fine = const.fine_structure
c = 1 / fine


def spinor(kappa):
    """l and the amplitudes of (Y_l0 up, Y_l1 down)."""
    if kappa < 0:
        l = -kappa - 1
        return l, np.sqrt(np.array([l + 1, l]) / (2 * l + 1))
    l = kappa
    return l, np.array([-1, 1]) * np.sqrt(np.array([l, l + 1]) / (2 * l + 1))


cos_t, w_t = np.polynomial.legendre.leggauss(20)


def spinor_values(kappa):
    l, amp = spinor(kappa)
    up = np.sqrt((2 * l + 1) / (4 * np.pi)) * lpmv(0, l, cos_t)
    down = np.zeros_like(cos_t)
    if l > 0:
        down = (np.sqrt((2 * l + 1) / (4 * np.pi * l * (l + 1)))
                * lpmv(1, l, cos_t))
    return np.array([amp[0] * up, amp[1] * down])


def cross_z(ka, kb):
    """Matrix element of (rhat x sigma)_z; the azimuth phases cancel."""
    a, b = spinor_values(ka), spinor_values(kb)
    f = np.einsum('it,ij,jt->t', a, pauli[1], b) * np.sqrt(1 - cos_t**2)
    return 2 * np.pi * np.sum(w_t * f)


def orbital_and_spin(ka, kb):
    """Matrix elements of L_z and Sigma_z."""
    (la, a), (lb, b) = spinor(ka), spinor(kb)
    if la != lb:
        return np.zeros(2)
    return np.array([a[1] * b[1], a[0] * b[0] - a[1] * b[1]])


k_ang = {}
for kap in (-1, 2):
    k_ang[kap] = (1j * cross_z(kap, 1)).real
    assert abs(k_ang[kap] - (-1j * cross_z(-kap, -1)).real) < 1e-12
assert abs(sum(v**2 for v in k_ang.values()) - 2 / 3) < 1e-12


# ---------- Part 2: radial Dirac problem and linear response ----------
def ground(Z):
    g = np.sqrt(1 - (Z * fine)**2)
    norm = np.sqrt((2 * Z)**(2 * g + 1) / gamma(2 * g + 1))
    return g, norm * np.sqrt((1 + g) / 2), -norm * np.sqrt((1 - g) / 2)


def radial_poly(Z, gam, size, r):
    """Polynomials p_n; r^gam exp(-Z r) p_n(r) are orthonormal."""
    n = np.arange(size)
    norm = np.exp(0.5 * (gammaln(n + 1) - gammaln(n + 2 * gam + 1)
                         + (2 * gam + 1) * np.log(2 * Z)))[:, None]
    x = (2 * Z * np.atleast_1d(r))[None, :]
    p = norm * eval_genlaguerre(n[:, None], 2 * gam, x)
    dp = np.zeros_like(p)
    dp[1:] = -2 * Z * norm[1:] * eval_genlaguerre(n[:-1, None], 2 * gam + 1, x)
    return p, dp


def channel(Z, kappa, size):
    gam = np.sqrt(kappa**2 - (Z * fine)**2)
    x, w = roots_genlaguerre(size + 8, 2 * gam - 1)
    r, w = x / (2 * Z), w * (2 * Z)**(-2 * gam)
    p, dp = radial_poly(Z, gam, size, r)
    inv_r = (p * w) @ p.T
    der = (p * w) @ ((gam - Z * r) * p + r * dp).T
    one = np.eye(size)
    ham = np.block([[c**2 * one - Z * inv_r, c * (-der + kappa * inv_r)],
                    [c * (der + kappa * inv_r), -c**2 * one - Z * inv_r]])
    assert np.abs(ham - ham.T).max() < 1e-8 * np.abs(ham).max()
    trans = np.eye(2 * size)
    if kappa > 0:   # exact ratio F/G at the nucleus; removes a spurious state
        p0 = radial_poly(Z, gam, size, 0.0)[0][:, 0]
        v = np.concatenate([-(kappa + gam) * p0, Z * fine * p0])
        trans = null_space((v / np.linalg.norm(v))[None, :])
    energy, vec = eigh(trans.T @ ham @ trans)
    return gam, energy, trans @ vec


def response(Z, size=40):
    """Parts of chi in units e^2 a0^2/(Z^2 m c^2)."""
    g1, g0, f0 = ground(Z)
    e0 = c**2 * g1
    out = dict(pos=0.0, neg=0.0, conv=0.0, spin=0.0, rest_neg=0.0)
    for kappa in (-1, 2):
        gam, energy, vec = channel(Z, kappa, size)
        n_r = 0 if kappa == -1 else 1
        exact = c**2 / np.sqrt(1 + (Z * fine / (n_r + gam))**2)
        assert abs(energy[energy > 0][0] - exact) < 1e-6 * Z**2
        moments = []
        for power in (0, 1):
            a = g1 + gam + power
            x, w = roots_genlaguerre(size + 8, a)
            p = radial_poly(Z, gam, size, x / (2 * Z))[0]
            moments.append((p @ w) * (2 * Z)**(-(a + 1)))
        big, small = vec[:size], vec[size:]
        field = k_ang[kappa] * (f0 * moments[1] @ big + g0 * moments[1] @ small)
        upper = orbital_and_spin(-1, kappa)
        lower = orbital_and_spin(1, -kappa)
        gg, ff = g0 * moments[0] @ big, f0 * moments[0] @ small
        keep = np.abs(energy - e0) > 1e-5 * Z**2   # leaves out 1s itself
        neg = energy < 0
        gap = np.where(keep, e0 - energy, 1.0)
        direct = np.where(keep, -0.5 * field**2 / gap, 0.0)
        parts = [np.where(keep, -(upper[i] * gg - lower[i] * ff) * field
                          / (2 * c * gap), 0.0) for i in (0, 1)]
        out['pos'] += direct[~neg].sum()
        out['neg'] += direct[neg].sum()
        out['conv'] += parts[0].sum()
        out['spin'] += parts[1].sum()
        out['rest_neg'] += (parts[0] + parts[1])[neg].sum()
    out = {key: val * c**2 * Z**2 for key, val in out.items()}
    out['total'] = out['pos'] + out['neg']
    return out


def ground_average(Z, power, sign):
    """Radial integral of (G^2 + sign F^2) r^power for 1s."""
    g1, g0, f0 = ground(Z)
    f = lambda t: (g0**2 + sign * f0**2) * (t / Z)**(2 * g1 + power) * np.exp(-2 * t)
    return (quad(f, 0, 1, epsabs=0, epsrel=1e-11)[0]
            + quad(f, 1, 40, epsabs=0, epsrel=1e-11)[0]) / Z


print("chi per electron, unit e^2 a0^2/(Z^2 m c^2):")
results = {}
for Z in (1, 20, 50, 80):
    g1, g0, f0 = ground(Z)
    res = response(Z)
    res['dia'] = -Z**2 * ground_average(Z, 2, -1) / 6
    assert abs(res['dia'] + g1 * (g1 + 1) * (2 * g1 + 1) / 12) < 1e-8
    gordon = res['dia'] + res['conv'] + res['spin']
    res['mismatch'] = abs(gordon / res['total'] - 1)
    # finite radial basis: small algebraic error at the nucleus for large Z
    assert res['mismatch'] < 1e-5, (Z, res)
    results[Z] = res
    print(f" Z={Z}: gamma {g1:.6f}, (Z alpha)^2 {(Z * fine)**2:.6f}")
    print(f"  alpha form: E>0 {res['pos']:.6f}, E<0 {res['neg']:.6f},"
          f" total {res['total']:.6f}")
    print(f"  Gordon: dia {res['dia']:.6f}, convection {res['conv']:.6f},"
          f" spin {res['spin']:.6f}")
    print(f"  E<0 part of convection+spin {res['rest_neg']:.6f},"
          f" mismatch {res['mismatch']:.1e}")
assert abs(response(80, 30)['total'] / results[80]['total'] - 1) < 1e-5

# first relativistic correction, predicted coefficient -1/4
low = results[1]
coef_total = (low['total'] / low['dia'] - 1) / fine**2
coef_rest = low['rest_neg'] / low['dia'] / fine**2
assert abs(coef_total + 0.25) < 0.04 and abs(coef_rest + 0.25) < 0.04
print(f"Z=1: (chi/chi_dia - 1)/(Z alpha)^2 = {coef_total:.4f}")
print(f"Z=1: E<0 remainder/chi_dia/(Z alpha)^2 = {coef_rest:.4f}")

Z = 50
g1, g0, f0 = ground(Z)
r_gf = g0 * f0 * gamma(2 * g1 + 2) / (2 * Z)**(2 * g1 + 2)
g_direct = 4 * c * 0.5 * k_ang[-1] * 2 * r_gf
up, lo = orbital_and_spin(-1, -1).sum(), orbital_and_spin(1, 1).sum()
g_gordon = 2 * (up * (1 + g1) / 2 - lo * (1 - g1) / 2)
assert abs(g_direct - g_gordon) < 1e-9
assert abs(g_direct - 2 * (1 + 2 * g1) / 3) < 1e-9
print(f"Z=50: g factor, alpha current {g_direct:.6f}, Gordon {g_gordon:.6f}")

for charge in (1, 20, 50, 80):
    assert abs(ground_average(charge, -1, -1) / charge - 1) < 1e-7
sig_beta = fine**2 * ground_average(Z, -1, -1) / 3 * 1e6
sig_charge = fine**2 * ground_average(Z, -1, 1) / 3 * 1e6
assert abs(sig_beta / sig_charge - g1) < 1e-7
print(f"Z=50: <beta/r> = {ground_average(Z, -1, -1):.6f} 1/a0")
print(f"Z=50: diamagnetic shielding {sig_beta:.3f} ppm per electron")
print(f"Z=50: same with charge density {sig_charge:.3f} ppm per electron")
a0_cm = const.physical_constants['Bohr radius'][0] * 100
chi_cm = results[50]['total'] * fine**2 / Z**2 * a0_cm**3
print(f"Z=50: total chi = {chi_cm:.4e} cm^3 per electron")
print("PASS")
```

It prints:

```
Arbitrary spinor, x component, model units:
  direct current    6.097322
  convection       -0.862094
  spin curl         2.386125
  polarisation      4.573291
  explicit A term   0.472254
  largest mismatch of the identity 5.8e-11
  gauge change of the Gordon parts 5.5e-12
  gauge change of the A term       0.5516
chi per electron, unit e^2 a0^2/(Z^2 m c^2):
 Z=1: gamma 0.999973, (Z alpha)^2 0.000053
  alpha form: E>0 0.000000, E<0 -0.499965, total -0.499964
  Gordon: dia -0.499971, convection 0.000007, spin -0.000000
  E<0 part of convection+spin 0.000007, mismatch 3.9e-15
 Z=20: gamma 0.989292, (Z alpha)^2 0.021301
  alpha form: E>0 0.000123, E<0 -0.485966, total -0.485843
  Gordon: dia -0.488486, convection 0.002644, spin -0.000001
  E<0 part of convection+spin 0.002580, mismatch 4.1e-13
 Z=50: gamma 0.931059, (Z alpha)^2 0.133128
  alpha form: E>0 0.003925, E<0 -0.416898, total -0.412973
  Gordon: dia -0.428824, convection 0.015901, spin -0.000050
  E<0 part of convection+spin 0.013739, mismatch 2.8e-11
 Z=80: gamma 0.811906, (Z alpha)^2 0.340809
  alpha form: E>0 0.020085, E<0 -0.304645, total -0.284560
  Gordon: dia -0.321657, convection 0.037421, spin -0.000324
  E<0 part of convection+spin 0.025678, mismatch 5.8e-10
Z=1: (chi/chi_dia - 1)/(Z alpha)^2 = -0.2500
Z=1: E<0 remainder/chi_dia/(Z alpha)^2 = -0.2500
Z=50: g factor, alpha current 1.908079, Gordon 1.908079
Z=50: <beta/r> = 50.000000 1/a0
Z=50: diamagnetic shielding 887.523 ppm per electron
Z=50: same with charge density 953.239 ppm per electron
Z=50: total chi = -1.3035e-33 cm^3 per electron
PASS
```
